# Oscillating correlations in an Ising dipole chain with competing couplings: test program

```python
# Result under test: an Ising dipole chain with energy
#   H = -J sum s_i s_(i+1) + r J sum s_i s_(i+2),  J > 0, r > 0,
# has oscillating correlations G(n) = <s_0 s_n> exactly when
# cosh(K) < exp(2 r K), K = J/(kT); otherwise G is positive and monotone.
# Symbols: rho = decay factor per site, q = phase advance per site,
# T_D = temperature where cosh(K) = exp(2 r K),
# T_L = temperature where the peak of the structure factor S(k) leaves k = 0.
# The formulas are compared with results from the original spins.
import itertools
import numpy as np
from scipy.constants import k as boltzmann, e as charge, epsilon_0, pi
from scipy.optimize import brentq

KB = 1000 * boltzmann / charge          # meV/K
J = 20.0                                # meV
RATIO = 0.4
SPACING = 0.5                           # nm
COLD, HOT = 50.0, 120.0                 # K
CROSS = 0.2                             # meV, total coupling to other chains
DIPOLE = 0.03                           # e nm
EPS_BACKGROUND = 5.0
TUNNEL = 1.0                            # meV, coefficient of sigma_x


# ---------- derived formulas ----------
def scaled_roots(K, r):
    c, s, g = np.cosh(K), np.sinh(K), np.exp(2 * r * K)
    R = np.sqrt(s * s + g * g)
    root = np.sqrt(complex(c * c - g * g))
    return (s + root) / (c + R), (s - root) / (c + R)


def formula_G(K, r, n):
    c, s, g = np.cosh(K), np.sinh(K), np.exp(2 * r * K)
    R = np.sqrt(s * s + g * g)
    if c < g:
        rho = np.sqrt(g * g - 1) / (c + R)
        q = np.arccos(s / np.sqrt(g * g - 1))
        return rho**n * (np.cos(q * n) + c / R / np.tan(q) * np.sin(q * n))
    high, low = [z.real for z in scaled_roots(K, r)]
    a = (s / R - low) / (high - low)
    return a * high**n + (1 - a) * low**n


def disorder_K(r):
    return brentq(lambda K: np.log(np.cosh(K)) - 2 * r * K, 1e-3, 300.0)


# ---------- original spins: transfer matrix on three neighbours ----------
TRIPLES = list(itertools.product([1, -1], repeat=3))


def spin_matrix(K, r, K3=0.0):
    W = np.zeros((8, 8))
    for i, (a, b, c) in enumerate(TRIPLES):
        for d in (1, -1):
            j = TRIPLES.index((b, c, d))
            W[i, j] = np.exp(K * c * d - r * K * b * d + K3 * a * d)
    return W


def leading(W):
    values, vectors = np.linalg.eig(W)
    top = np.argmax(values.real)
    return values[top].real, vectors[:, top].real


def direct_G(K, r, count):
    W = spin_matrix(K, r)
    lam, right = leading(W)
    left = leading(W.T)[1]
    first = np.array([t[0] for t in TRIPLES])
    v = first * right
    out = []
    for _ in range(count + 1):
        out.append((left * first) @ v / (left @ right))
        v = W @ v / lam
        v = (v - v[::-1]) / 2           # keep exact oddness under spin flip
    return np.array(out)


def odd_roots(K, r, K3=0.0):
    W = spin_matrix(K, r, K3)
    block = W[:4, :4] - W[:4, ::-1][:, :4]
    values = np.linalg.eigvals(block) / leading(W)[0]
    return values[np.argsort(-np.abs(values))][:2]


def numeric_disorder_T(J3):
    def oscillates(T):
        z = odd_roots(J / (KB * T), RATIO, J3 / (KB * T))
        return abs(z[0].imag) > 1e-7
    low, high = 30.0, 150.0
    assert not oscillates(low) and oscillates(high)
    for _ in range(45):
        mid = (low + high) / 2
        if oscillates(mid):
            high = mid
        else:
            low = mid
    return (low + high) / 2


# ---------- explicit configurations of a ring ----------
def ring(N):
    index = np.arange(2**N)
    return 1 - 2 * ((index[:, None] >> np.arange(N)) & 1)


def ring_energy(spins, r):              # in units of J
    near = (spins * np.roll(spins, -1, axis=1)).sum(axis=1)
    second = (spins * np.roll(spins, -2, axis=1)).sum(axis=1)
    return -near + r * second


K_cold, K_hot = J / (KB * COLD), J / (KB * HOT)

# Correlations and eigenvalues against the original spins
for K, r in [(K_cold, RATIO), (K_hot, RATIO), (0.5, 0.3), (2.0, 0.8)]:
    assert np.allclose(direct_G(K, r, 25), formula_G(K, r, np.arange(26)),
                       atol=1e-9)
    assert np.allclose(np.sort_complex(odd_roots(K, r)),
                       np.sort_complex(np.array(scaled_roots(K, r))),
                       atol=1e-6)

# Enumerated ring; the other way round the ring adds about rho^(N-n)
N = 18
spins = ring(N)
weight = np.exp(-K_hot * (ring_energy(spins, RATIO) + N))
weight /= weight.sum()
rho_hot = abs(scaled_roots(K_hot, RATIO)[0])
for n in range(1, 6):
    G_ring = weight @ (spins[:, 0] * spins[:, n])
    assert abs(G_ring - formula_G(K_hot, RATIO, n)) < 4 * rho_hot**(N - n)

# Criterion: count sign changes 5 percent to either side of the boundary
for K in (1.0, 2.0, 3.0):
    for factor in (0.95, 1.05):
        r = np.log(factor * np.cosh(K)) / (2 * K)
        G = direct_G(K, r, 40)
        changes = np.sum(G[1:] * G[:-1] < 0)
        if factor > 1:
            assert changes >= 2
        else:
            assert changes == 0 and np.all(np.diff(G) < 0)

# Correlation exactly at the boundary
K = 2.0
r = np.log(np.cosh(K)) / (2 * K)
R = np.sqrt(np.sinh(K)**2 + np.cosh(K)**2)
n = np.arange(21)
edge = (1 + n * np.cosh(K) / R) * (np.sinh(K) / (np.cosh(K) + R))**n
assert np.allclose(direct_G(K, r, 20), edge, atol=1e-9)

# Disorder temperature, its uniqueness and limits.
# Near r = 1/2 the crossing lies at K of about ln(2)/(1 - 2r), which is
# near 35 for r = 0.49, so the scan has to reach well beyond that.
T_D = J / (KB * disorder_K(RATIO))
assert abs(numeric_disorder_T(0.0) - T_D) < 1e-4
K_scan = np.linspace(0.01, 60, 5000)
for r in (0.1, 0.25, 0.4, 0.49):
    difference = np.log(np.cosh(K_scan)) - 2 * r * K_scan
    assert np.sum(difference[1:] * difference[:-1] < 0) == 1
for r in (0.5, 0.7):
    assert np.all(np.log(np.cosh(K_scan)) < 2 * r * K_scan)
assert abs(disorder_K(0.01) / 0.04 - 1) < 0.01


def phase(K, r):
    return abs(np.angle(odd_roots(K, r)[0]))


assert abs(phase(1e-4, 0.4) - pi / 2) < 0.02
assert abs(phase(12.0, 0.5) - pi / 3) < 1e-3
assert abs(phase(10.0, 0.6) - pi / 2) < 0.08

# Ground states on either side of r = 1/2
small = ring(12)
for r, expected in ((0.4, 1), (0.6, -1)):
    energy = ring_energy(small, r)
    ground = small[np.isclose(energy, energy.min())]
    assert np.all(ground * np.roll(ground, -2, axis=1) == expected)
    if r < 0.5:
        assert np.all(ground == ground[:, :1])

# Structure factor and the temperature where its peak leaves k = 0
sites = np.arange(1, 2001)
wave = np.linspace(0, pi, 2001)


def curvature_sum(T):
    return np.sum(sites**2 * formula_G(J / (KB * T), RATIO, sites))


T_L = brentq(curvature_sum, 1.001 * T_D, 2000.0)


def direct_S(T):
    G = direct_G(J / (KB * T), RATIO, 200)
    return 1 + 2 * np.cos(np.outer(wave, np.arange(1, 201))) @ G[1:]


assert T_L > T_D
assert np.argmax(direct_S(0.95 * T_L)) == 0
assert np.argmax(direct_S(1.05 * T_L)) > 0

# Neglected effect 1: mean-field coupling to neighbouring chains
def uniform_S(T):
    return 1 + 2 * np.sum(formula_G(J / (KB * T), RATIO, sites))


T_order = brentq(lambda T: CROSS * uniform_S(T) / (KB * T) - 1,
                 15.0, 0.99 * T_D)
S_cold, S_hot = direct_S(COLD), direct_S(HOT)
assert abs(S_cold[0] - uniform_S(COLD)) < 1e-6
assert T_order < COLD

# Neglected effect 2: dipolar coupling to the third neighbour
coulomb = 1000 * charge / (4 * pi * epsilon_0) * 1e9     # meV nm
J3 = 2 * coulomb * DIPOLE**2 / (EPS_BACKGROUND * (3 * SPACING)**3)
T_D_third = numeric_disorder_T(J3)
assert COLD < T_D_third < HOT

# Neglected effect 3: tunnelling, on a ten-site quantum ring
M = 10
states = ring(M)
diagonal = J * ring_energy(states, RATIO)
H = np.diag(diagonal.astype(float))
index = np.arange(2**M)
for site in range(M):
    H[index, index ^ (1 << site)] -= TUNNEL
levels, vectors = np.linalg.eigh(H)
pairs = np.array([states[:, 0] * states[:, n] for n in range(1, 6)])
tunnel_change = {}
for T in (COLD, HOT):
    p = np.exp(-(levels - levels[0]) / (KB * T))
    quantum = pairs @ (vectors**2 @ (p / p.sum()))
    p = np.exp(-(diagonal - diagonal.min()) / (KB * T))
    classical = pairs @ (p / p.sum())
    tunnel_change[T] = np.max(np.abs(quantum - classical))
    if T == HOT:
        assert quantum[4] < 0 and classical[4] < 0

# ---------- printed numbers ----------
print(f"nearest-neighbour coupling J = {J:.1f} meV")
print(f"competing ratio r = {RATIO:.2f}")
print(f"dipole spacing = {SPACING:.2f} nm")
print(f"disorder point K_D = {disorder_K(RATIO):.4f}")
print(f"disorder temperature T_D = {T_D:.2f} K")
print(f"S(k) peak leaves k=0 at T_L = {T_L:.2f} K")
for r in (0.1, 0.25, 0.4, 0.49):
    print(f"r = {r:.2f}: kT_D/J = {1 / disorder_K(r):.4f}")
for T, K in ((COLD, K_cold), (HOT, K_hot)):
    z = scaled_roots(K, RATIO)
    print(f"--- T = {T:.0f} K: kT = {KB * T:.4f} meV, K = {K:.4f}")
    print(f"cosh K = {np.cosh(K):.4f}, sinh K = {np.sinh(K):.4f}")
    print(f"exp(2rK) = {np.exp(2 * RATIO * K):.4f}")
    print(f"scaled root 1 = {z[0].real:.5f} {z[0].imag:+.5f} i")
    print(f"scaled root 2 = {z[1].real:.5f} {z[1].imag:+.5f} i")
    print(f"decay length = {-SPACING / np.log(abs(z[0])):.4f} nm")
    for n in range(1, 9):
        print(f"G({n}) = {formula_G(K, RATIO, n):+.6f}")
q_hot = np.angle(scaled_roots(K_hot, RATIO)[0])
print(f"120 K: rho = {rho_hot:.5f}, q = {q_hot:.5f} rad")
print(f"120 K: period = {2 * pi / q_hot:.3f} sites")
print(f"120 K: period = {2 * pi / q_hot * SPACING:.3f} nm")
print(f"120 K: S(k) peak at k = {wave[np.argmax(S_hot)]:.3f} rad/site")
print(f"cross-chain coupling J' = {CROSS:.2f} meV")
print(f"J'S_max/kT: 50 K {CROSS * S_cold.max() / (KB * COLD):.4f}, "
      f"120 K {CROSS * S_hot.max() / (KB * HOT):.4f}")
print(f"mean-field ordering temperature = {T_order:.2f} K")
print(f"dipole = {DIPOLE:.3f} e nm, background eps = {EPS_BACKGROUND:.1f}")
print(f"third-neighbour coupling = {J3:.4f} meV")
print(f"T_D with third neighbour = {T_D_third:.2f} K")
print(f"tunnelling coefficient = {TUNNEL:.2f} meV")
print(f"largest tunnelling change of G on a ten-site ring: 50 K {tunnel_change[COLD]:.5f}, "
      f"120 K {tunnel_change[HOT]:.5f}")
print("every check passed")
```

Printed output:

```
nearest-neighbour coupling J = 20.0 meV
competing ratio r = 0.40
dipole spacing = 0.50 nm
disorder point K_D = 3.4608
disorder temperature T_D = 67.06 K
S(k) peak leaves k=0 at T_L = 104.72 K
r = 0.10: kT_D/J = 2.4326
r = 0.25: kT_D/J = 0.8205
r = 0.40: kT_D/J = 0.2889
r = 0.49: kT_D/J = 0.0289
--- T = 50 K: kT = 4.3087 meV, K = 4.6418
cosh K = 51.8706, sinh K = 51.8610
exp(2rK) = 40.9948
scaled root 1 = 0.70896 +0.00000 i
scaled root 2 = 0.17021 +0.00000 i
decay length = 1.4537 nm
G(1) = +0.784501
G(2) = +0.569036
G(3) = +0.405612
G(4) = +0.287935
G(5) = +0.204197
G(6) = +0.144778
G(7) = +0.102644
G(8) = +0.072770
--- T = 120 K: kT = 10.3408 meV, K = 1.9341
cosh K = 3.5311, sinh K = 3.3866
exp(2rK) = 4.6986
scaled root 1 = 0.36325 +0.33248 i
scaled root 2 = 0.36325 -0.33248 i
decay length = 0.7058 nm
G(1) = +0.584711
G(2) = +0.182301
G(3) = -0.009346
G(4) = -0.050996
G(5) = -0.034782
G(6) = -0.012903
G(7) = -0.000940
G(8) = +0.002446
120 K: rho = 0.49243, q = 0.74120 rad
120 K: period = 8.477 sites
120 K: period = 4.239 nm
120 K: S(k) peak at k = 0.375 rad/site
cross-chain coupling J' = 0.20 meV
J'S_max/kT: 50 K 0.3016, 120 K 0.0458
mean-field ordering temperature = 34.46 K
dipole = 0.030 e nm, background eps = 5.0
third-neighbour coupling = 0.1536 meV
T_D with third neighbour = 81.59 K
tunnelling coefficient = 1.00 meV
largest tunnelling change of G on a ten-site ring: 50 K 0.02561, 120 K 0.00114
every check passed
```
